# Atomic Polar Tensor Sum Rules and King's Effective Charges: a numerical check

```python
"""
Sum rules for atomic polar tensors P[A][a,b] = d mu_a / d R_Ab (unit e):
  translation: sum_A P[A] = q * identity            (q = total charge)
  rotation:    sum_A P[A] (w x R_A) = w x mu        (any axis w)
  intensity:   sum_k A_k = K * ( sum_A xi_A^2/m_A - 3 q^2/M
                                 - sum_a |e_a x mu_c|^2 / I_a )
xi_A^2 = sum of squared elements of P[A] (King's effective charge squared),
mu_c = dipole about the centre of mass, e_a and I_a = principal axes and
moments of inertia, M = total mass, K = N_A/(12 eps0 c^2).
Mode intensities A_k are found from dipole differences along normal modes,
the right-hand side from dipole differences along Cartesian displacements.
Lengths are in bohr, charges in e, masses in u, intensities in km/mol.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.spatial.transform import Rotation
from pyscf import gto, scf, hessian, lib

lib.num_threads(1)
BASIS = "6-31g**"                         # with spherical d functions (PySCF default)
STEP = 0.005
PC = sc.physical_constants
BOHR = PC["Bohr radius"][0]
HARTREE = PC["Hartree energy"][0]
DEBYE = 1e-21 / sc.c / (sc.e * BOHR)      # one debye in e bohr
M_E = PC["electron mass in u"][0]
M_H = PC["proton mass in u"][0] + M_E
M_D = PC["deuteron mass in u"][0] + M_E
M_O, M_F = 15.99491, 18.99840             # isotopes O-16 and F-19
K = sc.N_A * sc.e**2 / (12 * sc.epsilon_0 * sc.c**2 * sc.atomic_mass) / 1000


class Molecule:
    def __init__(self, symbols, charge, n_vib):
        self.symbols, self.charge, self.n_vib = symbols, charge, n_vib
        self.guess = None

    def solve(self, xyz):
        atoms = [(s, tuple(r)) for s, r in zip(self.symbols, xyz)]
        mol = gto.M(atom=atoms, unit="Bohr", basis=BASIS,
                    charge=self.charge, verbose=0)
        mf = scf.RHF(mol)
        mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-8
        mf.kernel(dm0=self.guess)
        assert mf.converged
        self.guess = np.array(mf.make_rdm1())
        return mf

    def dipole(self, xyz):
        mf = self.solve(xyz)
        r_ints = mf.mol.intor("int1e_r", comp=3)
        electronic = np.einsum("xij,ji->x", r_ints, self.guess)
        return mf.mol.atom_charges() @ mf.mol.atom_coords() - electronic

    def derivative(self, xyz, direction):
        plus = self.dipole(xyz + STEP * direction)
        minus = self.dipole(xyz - STEP * direction)
        return (plus - minus) / (2 * STEP)

    def polar_tensors(self, xyz):
        tensors = np.zeros((len(xyz), 3, 3))
        for atom in range(len(xyz)):
            for axis in range(3):
                direction = np.zeros_like(xyz)
                direction[atom, axis] = 1.0
                tensors[atom, :, axis] = self.derivative(xyz, direction)
        return tensors

    def force_constants(self, xyz):
        h = self.solve(xyz).Hessian().kernel()
        n = 3 * len(xyz)
        h = h.transpose(0, 2, 1, 3).reshape(n, n)
        return (h + h.T) / 2

    def optimize(self, xyz):
        values, vectors = np.linalg.eigh(self.force_constants(xyz))
        values, vectors = values[-self.n_vib:], vectors[:, -self.n_vib:]
        for _ in range(40):
            g = self.solve(xyz).nuc_grad_method().kernel().ravel()
            if np.max(np.abs(g)) < 1e-6:
                return xyz
            xyz = xyz - (vectors @ ((vectors.T @ g) / values)).reshape(-1, 3)
        raise RuntimeError("geometry not converged")

    def spectrum(self, xyz, force, masses):
        root_m = np.sqrt(np.repeat(masses, 3))
        values, modes = np.linalg.eigh(force / np.outer(root_m, root_m))
        values, modes = values[-self.n_vib:], modes[:, -self.n_vib:]
        omega = np.sqrt(values * HARTREE / (BOHR**2 * sc.atomic_mass))
        strengths = []
        for k in range(self.n_vib):
            direction = (modes[:, k] / root_m).reshape(-1, 3)
            strengths.append(K * np.sum(self.derivative(xyz, direction)**2))
        return omega / (2 * np.pi * sc.c * 100), np.array(strengths)


def rigid_terms(xyz, masses, mu, charge):
    """Translational and rotational terms of the intensity rule, km/mol."""
    total = np.sum(masses)
    centre = masses @ xyz / total
    r = xyz - centre
    inertia = np.sum(masses * np.sum(r**2, axis=1)) * np.eye(3)
    inertia -= np.einsum("a,ai,aj->ij", masses, r, r)
    moments, axes = np.linalg.eigh(inertia)
    mu_c = mu - charge * centre
    rotation = sum(np.sum(np.cross(axes[:, a], mu_c)**2) / moments[a]
                   for a in range(3) if moments[a] > 1e-6 * moments[-1])
    return K * 3 * charge**2 / total, K * rotation


def check_rigid_rules(P, xyz, mu, charge):
    """Assert both tensor rules; return largest error and rebuilt dipole."""
    error = np.max(np.abs(P.sum(axis=0) - charge * np.eye(3)))
    for axis in np.eye(3):
        moved = sum(P[a] @ np.cross(axis, xyz[a]) for a in range(len(xyz)))
        error = max(error, np.max(np.abs(moved - np.cross(axis, mu))))
    rebuilt = 0.5 * sum(np.trace(P[a]) * xyz[a] - P[a].T @ xyz[a]
                        for a in range(len(xyz)))
    assert error < 1e-4                  # finite-difference error
    assert np.allclose(rebuilt, mu, atol=1e-4)
    return error, rebuilt


def bent(r1, r2, angle_deg):
    half = np.radians(angle_deg) / 2
    return np.array([[0, 0, 0],
                     [0, r1 * np.sin(half), r1 * np.cos(half)],
                     [0, -r2 * np.sin(half), r2 * np.cos(half)]])


# --- Band area of a damped oscillator is independent of its width ---------
for width in (0.05, 0.3):
    def line(w):
        return width * w**2 / ((1 - w**2)**2 + width**2 * w**2)
    area = (quad(line, 0, 2, points=[1.0], limit=200)[0]
            + quad(line, 2, np.inf, limit=200)[0])
    K_band = (sc.N_A * sc.e**2 / sc.atomic_mass * area / 3
              / (sc.epsilon_0 * sc.c) / (2 * np.pi * sc.c) / 1000)
    assert abs(K_band / K - 1) < 1e-6

# --- Quantum oscillator (hbar = frequency = mass = 1) hit by a pulse ------
size, dt = 50, 0.01
levels = np.arange(size) + 0.5
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
x_values, x_vectors = np.linalg.eigh((ladder + ladder.T) / np.sqrt(2))
times = np.arange(-12, 12, dt) + dt / 2
pulse = 0.3 * np.exp(-times**2 / 8) * np.cos(1.1 * times)
gain_formula = 0.5 * abs(np.sum(pulse * np.exp(1j * times)) * dt)**2
half_step = np.exp(-0.5j * levels * dt)
gains = []
for start in (0, 2):
    psi = np.zeros(size, complex)
    psi[start] = 1
    for f in pulse:
        psi = x_vectors.T @ (half_step * psi)
        psi = half_step * (x_vectors @ (np.exp(1j * f * x_values * dt) * psi))
    gains.append(np.sum(levels * abs(psi)**2) - levels[start])
    assert abs(gains[-1] - gain_formula) < 1e-4

print(f"K = {K:.3f} km/mol per e^2/u")
print(f"pulse energy gain from v=0, v=2, formula: {gains[0]:.5f}"
      f" {gains[1]:.5f} {gain_formula:.5f} (hbar omega)")
print(f"masses H, D, O, F: {M_H:.5f} {M_D:.5f} {M_O:.5f} {M_F:.5f} u")

# --- Water and its isotopologues ------------------------------------------
water = Molecule(["O", "H", "H"], 0, 3)
xyz = water.optimize(bent(1.79, 1.79, 106.0))
xyz = xyz - xyz[0]
mu = water.dipole(xyz)
P = water.polar_tensors(xyz)
error, rebuilt = check_rigid_rules(P, xyz, mu, 0)
xi = np.sqrt(np.sum(P**2, axis=(1, 2)))
force = water.force_constants(xyz)
bond = np.linalg.norm(xyz[1])
angle = np.degrees(np.arccos(xyz[1] @ xyz[2] / bond**2))
print(f"Water, RHF/{BASIS}: bond {bond:.5f} bohr, angle {angle:.3f} deg")
print(f"O at origin; H1 at y, z = {xyz[1,1]:.5f}, {xyz[1,2]:.5f} bohr; H2 at -y, z")
print(f"dipole z: {mu[2]:.5f} e bohr = {mu[2]/DEBYE:.4f} D")
for label, tensor in (("O", P[0]), ("H1", P[1]), ("sum of all", P.sum(axis=0))):
    print(f"P {label} (e), rows x, y, z:")
    for row in tensor:
        print("   " + " ".join(f"{value + 0.0:9.5f}" for value in row))
print(f"dipole z rebuilt from tensors: {rebuilt[2]:.5f} e bohr")
print(f"largest error of the two tensor rules: {error:.1e} (a.u.)")
print(f"King charges: xi_O = {xi[0]:.5f} e, xi_H = {xi[1]:.5f} e")

data = {}
for name, masses in (("H2O", np.array([M_O, M_H, M_H])),
                     ("HDO", np.array([M_O, M_H, M_D])),
                     ("D2O", np.array([M_O, M_D, M_D]))):
    freq, strength = water.spectrum(xyz, force, masses)
    king = K * np.sum(xi**2 / masses)
    trans, rot = rigid_terms(xyz, masses, mu, 0)
    assert abs(strength.sum() - (king - trans - rot)) < 0.1
    data[name] = (strength.sum(), rot)
    print(f"{name} wavenumbers: " + " ".join(f"{v:.1f}" for v in freq) + " cm^-1")
    print(f"{name} intensities: " + " ".join(f"{v:.3f}" for v in strength)
          + f"; sum {strength.sum():.3f} km/mol")
    print(f"{name} King term {king:.3f} - rotation {rot:.3f}"
          f" = {king - trans - rot:.3f} km/mol")

# King charges from two intensity sums, then the third isotopologue
matrix = np.array([[1 / M_O, 2 / M_H], [1 / M_O, 2 / M_D]])
totals = np.array([sum(data["H2O"]), sum(data["D2O"])]) / K
xi2_O, xi2_H = np.linalg.solve(matrix, totals)
assert abs(np.sqrt(xi2_O) - xi[0]) < 3e-3
assert abs(np.sqrt(xi2_H) - xi[1]) < 1e-3
predicted = K * (xi2_O / M_O + xi2_H * (1 / M_H + 1 / M_D)) - data["HDO"][1]
assert abs(predicted - data["HDO"][0]) < 0.1
print(f"from H2O and D2O sums: xi_O = {np.sqrt(xi2_O):.5f} e,"
      f" xi_H = {np.sqrt(xi2_H):.5f} e")
print(f"HDO sum predicted from them: {predicted:.3f} km/mol")

# --- Ion H2F+, tilted and away from the origin ----------------------------
ion = Molecule(["F", "H", "H"], 1, 3)
tilt = Rotation.from_euler("zyx", [0.4, 0.9, -0.6]).as_matrix()
shift = np.array([0.7, -0.4, 0.9])
distorted = bent(1.75, 2.10, 100.0) @ tilt.T + shift
error_distorted, _ = check_rigid_rules(ion.polar_tensors(distorted), distorted,
                                       ion.dipole(distorted), 1)
xyz = ion.optimize(bent(1.81, 1.81, 114.0) @ tilt.T + shift)
mu = ion.dipole(xyz)
P = ion.polar_tensors(xyz)
error, _ = check_rigid_rules(P, xyz, mu, 1)
masses = np.array([M_F, M_H, M_H])
xi = np.sqrt(np.sum(P**2, axis=(1, 2)))
freq, strength = ion.spectrum(xyz, ion.force_constants(xyz), masses)
king = K * np.sum(xi**2 / masses)
trans, rot = rigid_terms(xyz, masses, mu, 1)
assert abs(strength.sum() - (king - trans - rot)) < 0.1
print(f"H2F+ tensor-rule errors: minimum {error:.1e},"
      f" distorted {error_distorted:.1e} (a.u.)")
print(f"H2F+ King charges: xi_F = {xi[0]:.5f} e, xi_H = {xi[1]:.5f} e")
print("H2F+ intensities: " + " ".join(f"{v:.3f}" for v in strength)
      + f"; sum {strength.sum():.3f} km/mol")
print(f"H2F+ King {king:.3f} - translation {trans:.3f} - rotation {rot:.3f}"
      f" = {king - trans - rot:.3f} km/mol")

# --- Linear molecule HF ---------------------------------------------------
diatomic = Molecule(["F", "H"], 0, 1)
xyz = diatomic.optimize(np.array([[0, 0, 0], [0, 0, 1.71]]))
mu = diatomic.dipole(xyz)
P = diatomic.polar_tensors(xyz)
check_rigid_rules(P, xyz, mu, 0)
length = xyz[1, 2] - xyz[0, 2]
assert abs(P[1, 0, 0] - mu[2] / length) < 1e-4
masses = np.array([M_F, M_H])
_, strength = diatomic.spectrum(xyz, diatomic.force_constants(xyz), masses)
king = K * np.sum(np.sum(P**2, axis=(1, 2)) / masses)
trans, rot = rigid_terms(xyz, masses, mu, 0)
assert abs(strength.sum() - (king - trans - rot)) < 0.1
print(f"HF: length {length:.5f} bohr, dipole {mu[2]:.5f} e bohr")
print(f"HF: dipole/length {mu[2]/length:.5f} e, transverse P_H {P[1,0,0]:.5f} e,"
      f" axial P_H {P[1,2,2]:.5f} e")
print(f"HF: intensity {strength[0]:.3f}; King {king:.3f} - rotation {rot:.3f}"
      f" = {king - trans - rot:.3f} km/mol")
print("PASS")
```

Printed output:

```
K = 974.880 km/mol per e^2/u
pulse energy gain from v=0, v=2, formula: 0.27174 0.27174 0.27174 (hbar omega)
masses H, D, O, F: 1.00783 2.01410 15.99491 18.99840 u
Water, RHF/6-31g**: bond 1.78145 bohr, angle 106.052 deg
O at origin; H1 at y, z = 1.42321, 1.07146 bohr; H2 at -y, z
dipole z: 0.84301 e bohr = 2.1427 D
P O (e), rows x, y, z:
    -0.78678  -0.00000  -0.00000
     0.00000  -0.53166   0.00000
     0.00000  -0.00000  -0.46057
P H1 (e), rows x, y, z:
     0.39339   0.00000  -0.00000
    -0.00000   0.26583  -0.09603
    -0.00000  -0.06182   0.23028
P sum of all (e), rows x, y, z:
     0.00000   0.00000  -0.00000
    -0.00000   0.00000   0.00000
     0.00000  -0.00000  -0.00000
dipole z rebuilt from tensors: 0.84301 e bohr
largest error of the two tensor rules: 2.7e-06 (a.u.)
King charges: xi_O = 1.05537 e, xi_H = 0.53991 e
H2O wavenumbers: 1770.0 4153.1 4270.4 cm^-1
H2O intensities: 106.783 16.131 58.907; sum 181.821 km/mol
H2O King term 631.825 - rotation 450.005 = 181.819 km/mol
HDO wavenumbers: 1551.6 3059.6 4214.4 cm^-1
HDO intensities: 89.821 20.316 40.904; sum 151.040 km/mol
HDO King term 490.949 - rotation 339.910 = 151.039 km/mol
D2O wavenumbers: 1295.7 2993.4 3131.1 cm^-1
D2O intensities: 56.675 11.289 36.117; sum 104.080 km/mol
D2O King term 350.072 - rotation 245.993 = 104.079 km/mol
from H2O and D2O sums: xi_O = 1.05538 e, xi_H = 0.53991 e
HDO sum predicted from them: 151.040 km/mol
H2F+ tensor-rule errors: minimum 2.4e-06, distorted 2.6e-06 (a.u.)
H2F+ King charges: xi_F = 0.62125 e, xi_H = 1.14838 e
H2F+ intensities: 329.468 286.636 1059.808; sum 1675.912 km/mol
H2F+ King 2571.143 - translation 139.175 - rotation 756.051 = 1675.917 km/mol
HF: length 1.70058 bohr, dipole 0.76621 e bohr
HF: dipole/length 0.45056 e, transverse P_H 0.45056 e, axial P_H 0.36387 e
HF: intensity 134.866; King 548.430 - rotation 413.564 = 134.866 km/mol
PASS
```
